# Ground-Plane Field Beneath the Edge of a Thin Gate

## Question

I am modelling a thin metal gate over a grounded plane, with HfO₂ between them. The gate lies at height \(h\), occupies \(x<0\), and is held at potential \(V\). Far under the gate the field is \(V/h\). I have been told that directly beneath the edge the ground-plane field is 78 percent of that, and that Maxwell's map

\[
z=x+iy=\frac{h}{\pi}\left(1+w+e^w\right),\qquad w=\varphi+i\psi
\]

proves it. I can differentiate the map, but I do not see why it describes this gate, and setting \(x=0\) leaves me with an equation I cannot solve. Where does 78 percent come from, and does it survive in a real gate stack?

## Answer

The number holds for an ideal geometry: a semi-infinite gate of zero thickness, a perfectly conducting ground plane, and one uniform linear dielectric filling all the space above the ground, including the space beside and above the gate. I take \(V>0\), so the ground field points downward, and write \(E\) for its magnitude.

### Why the map describes this gate

Use the strip \(0<\psi<\pi\). Separating real and imaginary parts gives

\[
x=\frac h\pi(1+\varphi+e^\varphi\cos\psi),\qquad
y=\frac h\pi(\psi+e^\varphi\sin\psi).
\]

On \(\psi=0\) we have \(y=0\) and \(x=(h/\pi)(1+\varphi+e^\varphi)\), which rises steadily from \(-\infty\) to \(+\infty\). This line is the ground, covered once.

On \(\psi=\pi\) we have \(y=h\) and

\[
x=\frac h\pi(1+\varphi-e^\varphi),\qquad
\frac{dx}{d\varphi}=\frac h\pi(1-e^\varphi).
\]

Here \(x\) rises from \(-\infty\) to its maximum, \(x=0\) at \(\varphi=0\), and then returns to \(-\infty\). The line folds at the gate edge: \(\varphi<0\) is the underside and \(\varphi>0\) the top.

The interior of the strip must also cover the dielectric once. The derivative is

\[
\frac{dz}{dw}=\frac h\pi(1+e^w),\qquad
\operatorname{Im}\frac{dz}{dw}=\frac h\pi e^\varphi\sin\psi>0 .
\]

For two different points \(w_1,w_2\), integrate along the straight segment joining them, which stays in the strip:

\[
z_2-z_1=(w_2-w_1)\int_0^1\frac{dz}{dw}\bigg|_{w_1+t(w_2-w_1)}dt .
\]

The integral has a positive imaginary part, so it is not zero, and \(z_2\ne z_1\). No point is covered twice.

No interior point lands on the gate. Clearly \(y>0\). If \(y=h\), set \(\delta=\pi-\psi\). Then \(e^\varphi\sin\delta=\delta\) and \(\cos\psi=-\cos\delta\), so

\[
x=\frac h\pi\left[1+\ln\frac{\delta}{\sin\delta}-\delta\cot\delta\right]>0,
\]

because \(\sin\delta<\delta\) and \(\delta\cot\delta<1\) for \(0<\delta<\pi\).

Nor is any part of the dielectric missed. The image is open, since \(dz/dw\neq0\). Suppose image points converge to a point of the dielectric. Their preimages cannot run off to \(\varphi\to\pm\infty\), where \(|z|\to\infty\), so some of them converge to a point of the closed strip. That point is not on the strip's boundary, which maps to metal. The limit is therefore itself an image point, and the image is closed within the dielectric. The dielectric region is connected, so the image is all of it.

### The potential and the ground field

Take

\[
\Phi=\frac{V\psi}{\pi}.
\]

It is 0 on the ground and \(V\) on both gate faces. It is harmonic because \(\psi\) is the imaginary part of an analytic function of \(z\). It is also the one bounded solution. The difference of two such solutions, viewed in the strip, vanishes on both sides. By the maximum principle on a long enough rectangle, its size is at most \(\epsilon\cosh(\varphi/2)\cos[(\psi-\pi/2)/2]\) for every \(\epsilon>0\), so it is zero.

On the ground the Cauchy–Riemann equations give \(\partial\psi/\partial y=\partial\varphi/\partial x\). Therefore

\[
E=\frac V\pi\frac{\partial\psi}{\partial y}
=\frac V\pi\frac1{dx/d\varphi}
=\frac V\pi\,\frac{\pi}{h(1+e^\varphi)}
=\frac{V/h}{1+e^\varphi}.
\]

As \(\varphi\to-\infty\), \(x\to-\infty\) and \(E\to V/h\), the deep-interior value.

### Solving the equation at the edge

Put \(u=e^\varphi\). The ground relation becomes

\[
u+\ln u=\frac{\pi x}{h}-1 .
\]

Exponentiating gives \(ue^u=e^{\pi x/h-1}\). The Lambert function \(W(a)\) is defined, for \(a>0\), as the positive solution of \(We^W=a\). Hence

\[
\boxed{\frac{E(x)}{V/h}=\frac1{1+W(e^{\pi x/h-1})}}.
\]

At \(x=0\) the equation is \(u+\ln u+1=0\). The left side increases with \(u\), so there is one root. Newton's method gives

\[
u_{\rm new}=u-\frac{u+\ln u+1}{1+1/u}
=-\frac{u\ln u}{1+u}.
\]

Starting from \(u=0.3\) and repeating, you reach \(u=0.278465\), and

\[
\frac{E(0)}{V/h}=\frac1{1+0.278465}=0.7822 .
\]

That is the 78 percent. Neither \(V\), \(h\) nor the uniform permittivity enters the ratio.

Two limits show how the field changes on either side. Deep inside, \(u\) is small, so \(u\approx e^{\pi x/h-1}\), and the fractional deficit \(u/(1+u)\) is approximately the same exponential. It falls by a factor \(e\) for each distance \(h/\pi\). Outside, the ground relation gives \(1+u=\pi x/h-\ln u\), hence

\[
E=\frac{V}{\pi x-h\ln u}\longrightarrow\frac V{\pi x}
\quad\text{for }x\gg h .
\]

The logarithm makes this approach slow. The field reaches half its interior value at \(u=1\), which is \(x=2h/\pi\), outside the gate.

### Numbers for a 10 nm film

Take a metal–HfO₂–metal test capacitor with \(h=10\) nm, \(V=2\) V and relative permittivity \(\kappa=20\), a rough value. The interior field is \(2\,\text{V}/10\,\text{nm}=2.00\) MV/cm. Beneath the edge it is \(0.7822\times2.00=1.56\) MV/cm. The ground charge density \(\kappa\varepsilon_0E\) falls from 3.5 to 2.8 µC/cm² in magnitude.

| \(x\) (nm) | \(E/(V/h)\) |
|---:|---:|
| −20 | 0.999 |
| −10 | 0.985 |
| −5 | 0.934 |
| 0 | 0.782 |
| 5 | 0.556 |
| 10 | 0.378 |
| 20 | 0.203 |

For a 1 percent deficit, \(u=1/0.99-1\), and the ground relation gives \(x=-11.4\) nm. In this model "deep interior" therefore means a little more than one film thickness from the edge, if 1 percent is good enough.

### What changes if the gate is thick?

Let the gate have a vertical side wall at \(x=0\) extending upward without end. Keep \(\Phi=V\psi/\pi\) on the same strip, but use

\[
s=\sqrt{1+e^w},\qquad
z=\frac h\pi\left[2s+\ln\frac{s-1}{s+1}\right],
\]

with \(s\) in the first quadrant. Since \(dz/ds=(h/\pi)\,2s^2/(s^2-1)\) and \(dw/ds=2s/(s^2-1)\),

\[
\frac{dz}{dw}=\frac{hs}{\pi}.
\]

The ground is \(s>1\). The underside is \(0<s<1\), where the logarithm contributes \(i\pi\) and hence \(y=h\). The wall is \(s=it\), where \(x=0\) and \(y=(h/\pi)(\pi+2t-2\arctan t)\ge h\).

Inside the strip \(s\) has positive real and imaginary parts, so the segment argument again excludes double covering. Also \(y\) increases and \(x\) decreases with \(\psi\). Thus \(y>0\) throughout. For \(\varphi\le0\), \(y\) stays below its value \(h\) on the underside; for \(\varphi>0\), \(x\) stays above its value 0 on the wall. The image avoids the metal, and the open-and-closed argument shows that it fills the dielectric.

The ground field is now \((V/h)/s\). At \(x=0\),

\[
2s=\ln\frac{s+1}{s-1}
\;\Longrightarrow\;
s(e^{2s}-1)=e^{2s}+1
\;\Longrightarrow\;
s=\coth s .
\]

The numerical root gives \(1/s=0.834\). The increase has a general reason. Adding metal at the fixed potential \(V\) cannot lower the potential anywhere, by the maximum principle. The ground remains at zero, so the slope of the potential there cannot fall.

### What if the high-k film stops at the gate level?

Let the film fill \(0<y<h\), with a cover of much lower permittivity above. In the limit of vanishing cover permittivity, continuity of the normal displacement makes the vertical film field zero at \(y=h\), \(x>0\). The solution has

\[
\frac{\partial\Phi}{\partial y}+i\frac{\partial\Phi}{\partial x}
=\frac{V/h}{\sqrt{1+e^{\pi z/h}}}.
\]

The right side is analytic in the film. It is real on the ground and under the gate, where \(\partial\Phi/\partial x\) must vanish. On the open surface \(e^{\pi z/h}<-1\), so it is imaginary and \(\partial\Phi/\partial y=0\). It tends to \(V/h\) deep inside, which fixes the gate potential. At \(z=0\) the ratio is \(1/\sqrt2=0.707\).

### Does 78 percent survive in a real stack?

For intermediate cases I divided the gate surface into narrow panels of constant charge density and required potential \(V\) at each panel's midpoint. Image charges represented the ground and, where present, the film–cover interface. The ground field then followed from the charges. All ratios here are relative to \(V/h\), with \(h=10\) nm.

- A thin gate 100 nm long in uniform HfO₂ gives 0.777.
- The same length with a thickness of 5 nm gives 0.815.
- A thin gate 1000 nm long, with a cover of relative permittivity 3.9 (roughly that of SiO₂) above the gate level, gives 0.728.

Thickness and a low-permittivity cover thus move the number in opposite directions. I have not computed them together, so these shifts should not simply be added.

A film of 10 nm is reasonable for a test capacitor but thick for a modern logic transistor, where the HfO₂ layer is roughly 2 nm and usually sits on a thin oxide. A silicon channel is also not a perfect ground plane: its potential varies with its charge, and the 78 percent result cannot be carried over without solving for that response.

Metal electrodes are imperfect too. Suppose the field inside each metal decays over a rough screening length \(\lambda=0.05\) nm, with background permittivity 1. The field just inside is \(\kappa E\), so the voltage lost is \(\kappa E\lambda\), equivalent to an extra \(\kappa\lambda=1\) nm of dielectric. Two electrodes reduce the interior field by the factor \(10/(10+2)=0.833\), to 1.67 MV/cm. This is a large correction to the absolute field. For the ratio, I approximated screening in the ground electrode alone by a grounded plane 1 nm lower and evaluated the vertical field at the original surface. The ratio to that model's own interior field is 0.784. That figure leaves out screening in the gate, which matters more and acts in the opposite direction. If the voltage loss \(\kappa\lambda E\) is imposed locally on both electrodes, the ratio for the gate 100 nm long and 5 nm thick drops from 0.815 to about 0.795 of the screened interior field.

The ideal edge also has a singular field of its own. On the gate, \(dz/dw=(h/\pi)(1-u)\), so the local field is \((V/h)/|1-u|\). On the underside it reaches a rough breakdown value of 4 MV/cm at \(u=1-2/4=0.5\), a distance

\[
d=\frac h\pi(u-1-\ln u)
=\frac{10\,\text{nm}}{\pi}(0.5-1-\ln0.5)=0.6\text{ nm}
\]

from the edge. This distance belongs to the thin gate in a uniform dielectric. The same condition gives 0.3 nm in the infinitely thick limit and 0.9 nm in the limit of vanishing cover permittivity. All are a few atomic spacings and below the screening length \(\kappa\lambda=1\) nm, where a perfectly sharp edge of perfect metal is not a reliable model, so they do not predict breakdown.

Tunnelling is small at the interior field. For a rough barrier \(B=2\) eV and effective mass \(m=0.2\) electron masses, the WKB exponent is

\[
\frac{2\sqrt{2m}}{\hbar}\int_0^{B/(eE)}\sqrt{B-eEx'}\,dx'
=\frac{4\sqrt{2m}\,B^{3/2}}{3\hbar eE}\approx43,
\]

where \(x'\) is depth into the barrier. The closed form needs \(B/(eE)\le h\); here the two are just equal, at 10 nm. At the screened field of 1.67 MV/cm the integral stops at \(h\) and the exponent is about 48. For the exponent 43 the transmission is about \(2\times10^{-19}\), but it is very sensitive to the rough inputs: \(m=0.1\) gives \(5\times10^{-14}\), and \(m=0.1\) with \(B=1.5\) eV gives \(2\times10^{-9}\). This estimate is for electrons at the Fermi level of the metal. It omits thermally excited electrons, traps and the stronger field at the gate edge, so it is not a leakage prediction for a real film.
